**Threshold of a junctionless double-gate film from Poisson's equation**

The program tests $V_{th}=V_{FB}-qNt^2/(8\varepsilon_s)-qNt/(2C)$, where $N$ is the donor density, $t$ the film thickness, $\varepsilon_s$ the film permittivity, $C$ the insulator capacitance per area of each gate and $V_{FB}$ the flat-band voltage. A nonlinear Poisson solver that does not use this formula supplies the threshold at six thicknesses, and a quadratic fit to them is asserted to reproduce all three terms. Further assertions cover the charge balance with electrons included, the subthreshold density and swing, the approach to sharp depletion edges as the thermal voltage is reduced, the thickness sensitivity, the thickness of zero threshold and the decay length of end effects. The confinement calculation is tested against the harmonic-oscillator ground level and the classical high-temperature limit. For a 10 nm silicon film with $10^{19}$ donors per cm³ and 2 nm of oxide, the formula and the solver both give 0.441 V. The output also shows that the centre density at this voltage is already down to 0.171 of the doping. The remaining corrections, such as gate depletion, band-gap narrowing and donor-number spread, are printed as estimates from rough inputs and are not asserted.

## Verification by program

```python
# Result under test: the full-depletion threshold of a long n-type junctionless
# double-gate film,
#   V_th = V_FB - q N t^2 / (8 eps_s) - q N t / (2 C),
# N: donor density, t: film thickness, eps_s: film permittivity,
# C: insulator capacitance per area of each gate, V_FB: flat-band voltage.
# Potential is zero where the electron density equals N. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import erf, expit

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
nm = 1e-9
per_cm3 = 1e6

# Rough typical inputs: silicon fin, SiO2, p-type polysilicon gates
temperature = 300.0
donors = 1e19 * per_cm3
film = 10 * nm
oxide = 2 * nm
rel_si, rel_ox = 11.7, 3.9
mass_long, mass_trans, mass_hole = 0.92, 0.19, 1.0
gate_doping = 1e20 * per_cm3
gap_narrowing = 0.1
fin_height, channel_length = 20 * nm, 100 * nm
barrier, tunnel_mass = 3.1, 0.4
breakdown_field = 10.0
hot_temperature = 400.0

eps_s = rel_si * const.epsilon_0
eps_i = rel_ox * const.epsilon_0
cap = eps_i / oxide
v_thermal = k_B * temperature / q


def band_density(temp, mass, valleys):
    return 2 * valleys * (mass * m_e * k_B * temp / (2 * np.pi * hbar**2))**1.5


def conduction_density(temp):
    return band_density(temp, (mass_long * mass_trans**2)**(1 / 3), 6)


def gap(temp):
    # rough empirical silicon band gap in eV
    return 1.17 - 4.73e-4 * temp**2 / (temp + 636)


def flat_band(temp):
    # gate Fermi level at the valence edge, film Fermi level set by donors
    return gap(temp) - k_B * temp / q * np.log(conduction_density(temp) / donors)


v_fb = flat_band(temperature)


def film_term(t):
    return q * donors * t**2 / (8 * eps_s)


def oxide_term(t):
    return q * donors * t / (2 * cap)


def threshold(t):
    return v_fb - film_term(t) - oxide_term(t)


def film_operator(t, cells):
    # finite volumes for -eps_s d2/dx2 on half the film, gate at the far end
    h = t / 2 / cells
    diagonal = np.full(cells, 2 * eps_s / h**2)
    diagonal[0] = eps_s / h**2
    link = 1 / (h / (2 * eps_s) + 1 / cap)
    diagonal[-1] = eps_s / h**2 + link / h
    off = np.full(cells - 1, -eps_s / h**2)
    return h, diagonal, off, link / h


def solve_film(v_gate, t, v_t=v_thermal, cells=400):
    # Newton solution of Poisson's equation with donors and electrons
    h, diagonal, off, drive = film_operator(t, cells)
    x = (np.arange(cells) + 0.5) * h
    phi = np.zeros(cells)
    for _ in range(500):
        ratio = np.exp(phi / v_t)
        residual = diagonal * phi - q * donors * (1 - ratio)
        residual[:-1] += off * phi[1:]
        residual[1:] += off * phi[:-1]
        residual[-1] -= drive * (v_gate - v_fb)
        bands = np.zeros((3, cells))
        bands[0, 1:] = off
        bands[1] = diagonal + q * donors * ratio / v_t
        bands[2, :-1] = off
        step = solve_banded((1, 1), bands, -residual)
        phi += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    n = donors * np.exp(phi / v_t)
    centre = phi[0] + q * (donors - n[0]) / eps_s * h**2 / 8
    sheet = 2 * h * np.sum(n)
    moment = h * np.sum((t / 2 - x) * n)
    return centre, sheet, moment


# Threshold from the solver alone: gate voltage minus centre potential, deep off
def solved_threshold(t):
    v_gate = v_fb - 2.0
    return v_gate - solve_film(v_gate, t)[0]


thick_nm = np.array([4.0, 6.0, 8.0, 10.0, 12.0, 14.0])
solved = np.array([solved_threshold(t * nm) for t in thick_nm])
fit = np.polyfit(thick_nm, solved, 2)
assert np.max(np.abs(solved - threshold(thick_nm * nm))) < 1e-5
assert abs(fit[2] - v_fb) < 1e-5
assert abs(fit[1] + oxide_term(nm)) < 1e-5
assert abs(fit[0] + film_term(nm)) < 1e-6
v_th = threshold(film)

# Exact balance including electrons, below, at and above threshold
for shift in (-0.1, 0.0, 0.2, 0.4):
    centre, sheet, moment = solve_film(v_th + shift, film)
    balance = centre + q * sheet / (2 * cap) + q * moment / eps_s
    assert abs(balance - shift) < 1e-5
centre_th, sheet_th, moment_th = solve_film(v_th, film)
assert centre_th < 0

# Subthreshold sheet density and swing
debye = np.sqrt(eps_s * v_thermal / (q * donors))
off_shift = -0.3
sheet_formula = (donors * np.sqrt(2 * np.pi) * debye
                 * erf(film / (2 * np.sqrt(2) * debye))
                 * np.exp(off_shift / v_thermal))
sheet_off = solve_film(v_th + off_shift, film)[1]
assert abs(sheet_off / sheet_formula - 1) < 2e-3
sheet_lower = solve_film(v_th + off_shift - 0.05, film)[1]
swing = 0.05 / np.log10(sheet_off / sheet_lower)
assert abs(swing / (v_thermal * np.log(10)) - 1) < 2e-3

# Conducting film: sharp depletion edges become exact as V_T is reduced
on_shift = 0.4
bias = v_fb - v_th - on_shift
width = eps_s * (np.sqrt(1 / cap**2 + 2 * bias / (q * donors * eps_s)) - 1 / cap)
sheet_sharp = donors * (film - 2 * width)
sheet_on = solve_film(v_th + on_shift, film)[1]
sheet_cold = solve_film(v_th + on_shift, film, v_thermal / 10)[1]
error_warm = abs(sheet_on - sheet_sharp) / (donors * film)
error_cold = abs(sheet_cold - sheet_sharp) / (donors * film)
assert error_cold < 0.01 and error_cold < 0.4 * error_warm

# Thickness sensitivity and greatest thickness with a positive threshold
slope = -q * donors * film / (4 * eps_s) - q * donors / (2 * cap)
slope_solved = (solved_threshold(film + nm) - solved_threshold(film - nm)) / (2 * nm)
assert abs(slope_solved / slope - 1) < 1e-3
t_max = 2 * eps_s * (np.sqrt(1 / cap**2 + 2 * v_fb / (q * donors * eps_s)) - 1 / cap)
assert abs(solved_threshold(t_max)) < 1e-5

# Decay of end effects along the channel, lowest transverse mode
wave = brentq(lambda k: eps_s * k * np.sin(k * film / 2)
              - cap * np.cos(k * film / 2), 1e-3 / film, np.pi / film)
h, diagonal, off, _ = film_operator(film, 400)
mode = eigh_tridiagonal(diagonal / eps_s * nm**2, off / eps_s * nm**2,
                        eigvals_only=True, select='i', select_range=(0, 0))[0]
assert abs(np.sqrt(mode) / (wave * nm) - 1) < 1e-4
decay = 1 / wave


# Quantum confinement in the depleted film, hard walls, energies in eV
def levels(mass, t, points=800):
    h = t / (points + 1)
    x = -t / 2 + h * np.arange(1, points + 1)
    potential = q * donors * x**2 / (2 * eps_s)
    hop = hbar**2 / (2 * mass * m_e * h**2) / q
    energy = eigh_tridiagonal(potential + 2 * hop, np.full(points - 1, -hop),
                              eigvals_only=True)
    return energy, potential, h


def confinement_shift(t, temp):
    v_t = k_B * temp / q
    quantum = 0.0
    for valleys, normal, plane in ((2, mass_long, mass_trans),
                                   (4, mass_trans, np.sqrt(mass_long * mass_trans))):
        energy, potential, h = levels(normal, t)
        density = plane * m_e * k_B * temp / (np.pi * hbar**2)
        quantum += valleys * density * np.sum(np.exp(-energy / v_t))
    classical = conduction_density(temp) * h * np.sum(np.exp(-potential / v_t))
    return v_t * np.log(classical / quantum)


oscillator = hbar * np.sqrt(q**2 * donors / (eps_s * mass_trans * m_e)) / q
assert abs(levels(mass_trans, 30 * nm)[0][0] / (oscillator / 2) - 1) < 2e-3
# wide film at high temperature must return to the classical density
assert abs(confinement_shift(40 * nm, 1500.0)) < 0.03 * k_B * 1500.0 / q
quantum_shift = confinement_shift(film, temperature)

# Other neglected effects
n_c = conduction_density(temperature)


def fermi_density(eta):
    value = quad(lambda e: 2 * e**2 * expit(eta - e**2), 0, 8)[0]
    return 2 / np.sqrt(np.pi) * value


eta = brentq(lambda s: fermi_density(s) - donors / n_c, -6, 4)
degeneracy_shift = v_thermal * (eta - np.log(donors / n_c))
gate_charge = q * donors * film / 2
gate_shift = -gate_charge**2 / (2 * q * eps_s * gate_doping)
hot_shift = flat_band(hot_temperature) - v_fb
donor_count = donors * film * fin_height * channel_length
random_spread = (v_fb - v_th) / np.sqrt(donor_count)
n_v = band_density(temperature, mass_hole, 1)
surface_zero = -v_th - film_term(film)
holes = (n_c * n_v * np.exp(-gap(temperature) / v_thermal) / donors
         * np.exp(-surface_zero / v_thermal))
oxide_field = gate_charge / eps_i
silicon_field = gate_charge / eps_s
kappa = np.sqrt(2 * tunnel_mass * m_e * barrier * q) / hbar
tunnel_log = -2 * kappa * oxide / np.log(10)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


show("Temperature", temperature, "K")
show("Donor density N", donors / per_cm3, "cm^-3", ".1e")
show("Film thickness t", film / nm, "nm")
show("Oxide thickness", oxide / nm, "nm")
show("Relative permittivity, silicon", rel_si, "(no unit)")
show("Relative permittivity, oxide", rel_ox, "(no unit)")
show("Oxide capacitance C per gate", cap * 100, "uF/cm^2", ".3f")
show("Thermal voltage", v_thermal * 1e3, "mV", ".2f")
show("Silicon band gap used", gap(temperature), "eV", ".3f")
show("Conduction density of states", n_c / per_cm3, "cm^-3", ".2e")
show("Flat-band voltage", v_fb, "V", ".3f")
show("Film term", film_term(film), "V", ".3f")
show("Insulator term", oxide_term(film), "V", ".3f")
show("Threshold V_th", v_th, "V", ".3f")
show("V_th from Poisson solver", solved_threshold(film), "V", ".3f")
show("Solver fit, constant", fit[2], "V", ".4f")
show("Solver fit, linear", fit[1] * 1e3, "mV/nm", ".3f")
show("Solver fit, quadratic", fit[0] * 1e3, "mV/nm^2", ".4f")
show("At V_th: centre potential", centre_th * 1e3, "mV", ".1f")
show("At V_th: centre density / N", np.exp(centre_th / v_thermal), "", ".3f")
show("At V_th: sheet density / (N t)", sheet_th / donors / film, "", ".3f")
show("At V_th: electron oxide term", q * sheet_th / (2 * cap) * 1e3, "mV", ".1f")
show("At V_th: electron film term", q * moment_th / eps_s * 1e3, "mV", ".1f")
show("Debye length", debye / nm, "nm", ".2f")
show("Off test, V_G - V_th", off_shift, "V")
show("Off sheet density, solver", sheet_off / 1e4, "cm^-2", ".3e")
show("Off sheet density, formula", sheet_formula / 1e4, "cm^-2", ".3e")
show("Subthreshold swing, solver", swing * 1e3, "mV/decade", ".1f")
show("On test, V_G - V_th", on_shift, "V")
show("On depletion width per side", width / nm, "nm", ".2f")
show("On sheet density / (N t), sharp", sheet_sharp / donors / film, "", ".3f")
show("On sheet density / (N t), solver", sheet_on / donors / film, "", ".3f")
show("Same, V_T reduced tenfold", sheet_cold / donors / film, "", ".3f")
show("dV_th/dt", slope * nm * 1e3, "mV/nm", ".1f")
show("Thickness where V_th = 0", t_max / nm, "nm", ".2f")
show("End-effect decay length", decay / nm, "nm", ".2f")
show("Channel length", channel_length / nm, "nm")
show("End-effect factor at mid-channel", np.exp(-channel_length / 2 / decay), "", ".1e")
show("Confinement shift of V_th", quantum_shift * 1e3, "mV", "+.1f")
show("Degeneracy shift of V_FB", degeneracy_shift * 1e3, "mV", "+.1f")
show("Gate doping (rough)", gate_doping / per_cm3, "cm^-3", ".1e")
show("Gate-depletion shift of V_th", gate_shift * 1e3, "mV", "+.1f")
show("Band-gap narrowing (rough)", gap_narrowing * 1e3, "meV", ".0f")
show("Hot temperature", hot_temperature, "K")
show("V_th shift when hot", hot_shift * 1e3, "mV", "+.1f")
show("Fin height", fin_height / nm, "nm")
show("Mean donor number in channel", donor_count, "", ".0f")
show("Donor-number spread of V_th", random_spread * 1e3, "mV", ".0f")
show("Surface holes at V_G = 0", holes / per_cm3, "cm^-3", ".1e")
show("Oxide field, full depletion", oxide_field / 1e8, "MV/cm", ".2f")
show("Oxide breakdown field (rough)", breakdown_field, "MV/cm", ".0f")
show("Silicon surface field", silicon_field / 1e8, "MV/cm", ".2f")
show("Tunnel barrier (rough)", barrier, "eV")
show("Tunnel mass / electron mass (rough)", tunnel_mass, "")
show("log10 of oxide tunnelling factor", tunnel_log, "", ".1f")
print("every check passed")
```

Running it gives:

```
Temperature: 300 K
Donor density N: 1.0e+19 cm^-3
Film thickness t: 10 nm
Oxide thickness: 2 nm
Relative permittivity, silicon: 11.7 (no unit)
Relative permittivity, oxide: 3.9 (no unit)
Oxide capacitance C per gate: 1.727 uF/cm^2
Thermal voltage: 25.85 mV
Silicon band gap used: 1.125 eV
Conduction density of states: 2.74e+19 cm^-3
Flat-band voltage: 1.098 V
Film term: 0.193 V
Insulator term: 0.464 V
Threshold V_th: 0.441 V
V_th from Poisson solver: 0.441 V
Solver fit, constant: 1.0984 V
Solver fit, linear: -46.398 mV/nm
Solver fit, quadratic: -1.9332 mV/nm^2
At V_th: centre potential: -45.7 mV
At V_th: centre density / N: 0.171 
At V_th: sheet density / (N t): 0.060 
At V_th: electron oxide term: 27.7 mV
At V_th: electron film term: 18.0 mV
Debye length: 1.29 nm
Off test, V_G - V_th: -0.3 V
Off sheet density, solver: 2.957e+07 cm^-2
Off sheet density, formula: 2.957e+07 cm^-2
Subthreshold swing, solver: 59.5 mV/decade
On test, V_G - V_th: 0.4 V
On depletion width per side: 2.32 nm
On sheet density / (N t), sharp: 0.535 
On sheet density / (N t), solver: 0.572 
Same, V_T reduced tenfold: 0.539 
dV_th/dt: -85.1 mV/nm
Thickness where V_th = 0: 14.69 nm
End-effect decay length: 6.22 nm
Channel length: 100 nm
End-effect factor at mid-channel: 3.2e-04 
Confinement shift of V_th: +7.7 mV
Degeneracy shift of V_FB: +3.3 mV
Gate doping (rough): 1.0e+20 cm^-3
Gate-depletion shift of V_th: -19.3 mV
Band-gap narrowing (rough): 100 meV
Hot temperature: 400 K
V_th shift when hot: -51.1 mV
Fin height: 20 nm
Mean donor number in channel: 200 
Donor-number spread of V_th: 46 mV
Surface holes at V_G = 0: 4.0e+11 cm^-3
Oxide field, full depletion: 2.32 MV/cm
Oxide breakdown field (rough): 10 MV/cm
Silicon surface field: 0.77 MV/cm
Tunnel barrier (rough): 3.1 eV
Tunnel mass / electron mass (rough): 0.4 
log10 of oxide tunnelling factor: -9.9 
every check passed
```
